# One changed orbital energy gives at most one level per band gap: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""
Result under test: if H is a periodic tight-binding insulator (one spin,
orthonormal orbitals) and one orbital energy is changed by U, so that
H' = H + U |0><0|, then H' has at most one level in each band gap of H.

Symbols: G(E) = <0|(E-H)^-1|0>; a gap level obeys 1 = U G(E).
Model: simple cubic lattice, one conduction and one valence orbital per cell.
TC, TV: conduction and valence hoppings; MIX: conduction-valence hopping;
GAP: band gap; energies in eV, lengths in nm, q = wavevector times lattice
constant. The valence-band top is the zero of energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import ive

GAP, TC, TV, MIX = 5.0, 0.5, 0.2, 0.3
LATTICE = 0.35
U_TRAP = -4.0
EC0, EV0 = GAP + 6 * TC, -6 * TV
L = 8
NCELL = L**3


def bloch(qx, qy, qz, mix=MIX):
    """Diagonal elements and squared off-diagonal element of the Bloch matrix."""
    c = np.cos(qx) + np.cos(qy) + np.cos(qz)
    s = np.sin(qx) + np.sin(qy) + np.sin(qz)
    return EC0 - 2 * TC * c, EV0 + 2 * TV * c, 4 * mix**2 * s**2


def mesh(n, shift):
    q = 2 * np.pi * (np.arange(n) + shift) / n
    return [x.ravel() for x in np.meshgrid(q, q, q, indexing="ij")]


def green(energy, bands, phase=1.0):
    ec, ev, h2 = bands
    return np.mean(phase * (energy - ev) / ((energy - ec) * (energy - ev) - h2))


def gap_root(u, bands, phase=1.0):
    return brentq(lambda e: 1 - u * green(e, bands, phase),
                  1e-6, GAP - 1e-9, xtol=1e-13)


def inside(levels, low, high, margin=1e-7):
    return int(np.sum((levels > low + margin) & (levels < high - margin)))


# ---- real-space supercell against Bloch bands
one = np.eye(L)
step = np.roll(one, 1, axis=0)
shifts = [np.kron(np.kron(step, one), one),
          np.kron(np.kron(one, step), one),
          np.kron(np.kron(one, one), step)]
hop = sum(t + t.T for t in shifts)
odd = sum(t - t.T for t in shifts)
unit = np.eye(NCELL)
host = np.block([[EC0 * unit - TC * hop, MIX * odd],
                 [MIX * odd.T, EV0 * unit + TV * hop]])


def site(x, y, z):
    return ((x % L) * L + (y % L)) * L + (z % L)


def changed(base, changes):
    new = base.copy()
    for orbital, value in changes:
        new[orbital, orbital] += value
    return new


cell_mesh = mesh(L, 0.0)
cell_bands = bloch(*cell_mesh)
ec, ev, h2 = cell_bands
root = np.sqrt(((ec - ev) / 2)**2 + h2)
bloch_levels = np.sort(np.concatenate([(ec + ev) / 2 - root,
                                       (ec + ev) / 2 + root]))
host_levels = np.linalg.eigvalsh(host)
assert np.allclose(host_levels, bloch_levels, atol=1e-9)
assert inside(host_levels, 0, GAP) == 0
assert abs(host_levels[NCELL - 1]) < 1e-9
assert abs(host_levels[NCELL] - GAP) < 1e-9

# ---- interlacing, trace rule and number of gap levels
trap_matrix = changed(host, [(0, U_TRAP)])
trap_levels, trap_vectors = np.linalg.eigh(trap_matrix)
assert np.all(trap_levels <= host_levels + 1e-9)
assert np.all(trap_levels[1:] >= host_levels[:-1] - 1e-9)
shift_sum = np.sum(trap_levels - host_levels)
assert abs(shift_sum - U_TRAP) < 1e-8
count_trap = inside(trap_levels, 0, GAP)
assert count_trap == 1
level_cell = trap_levels[NCELL]
assert 0 < level_cell < GAP

raised_levels = np.linalg.eigvalsh(changed(host, [(0, -U_TRAP)]))
assert np.all(raised_levels >= host_levels - 1e-9)
assert np.all(raised_levels[:-1] <= host_levels[1:] + 1e-9)
count_raised = inside(raised_levels, 0, GAP)
assert count_raised == 0

# ---- vectors without weight on the changed orbital stay half a gap from midgap
centred = trap_matrix - GAP / 2 * np.eye(2 * NCELL)
restricted = centred[:, 1:]
least_norm = np.sqrt(np.linalg.eigvalsh(restricted.T @ restricted)[0])
full_norm = np.min(np.abs(trap_levels - GAP / 2))
assert least_norm >= GAP / 2 - 1e-8
assert full_norm < GAP / 2

# ---- Green-function condition, orbital weight and slope of the level
assert abs(gap_root(U_TRAP, cell_bands) - level_cell) < 1e-8
d = 1e-4
g_slope = (green(level_cell + d, cell_bands)
           - green(level_cell - d, cell_bands)) / (2 * d)
weight = trap_vectors[0, NCELL]**2
assert g_slope < 0
assert abs(weight + 1 / (U_TRAP**2 * g_slope)) < 1e-6
level_slope = (gap_root(U_TRAP + d, cell_bands)
               - gap_root(U_TRAP - d, cell_bands)) / (2 * d)
assert abs(level_slope - weight) < 1e-6
fine_bands = bloch(*mesh(40, 0.5))
level = gap_root(U_TRAP, fine_bands)
depth = GAP - level
assert abs(level - level_cell) < 1e-3
g_scan = [green(e, fine_bands) for e in np.linspace(0.05, 4.95, 40)]
assert np.all(np.diff(g_scan) < 0) and max(g_scan) < 0


# ---- window of U that gives a gap level in the infinite crystal
def edge_green(mix):
    """Band-edge G; the mesh error falls as 1/n and is extrapolated away."""
    g40 = green(GAP, bloch(*mesh(40, 0.5), mix))
    g80 = green(GAP, bloch(*mesh(80, 0.5), mix))
    return 2 * g80 - g40


lattice_integral = quad(lambda s: ive(0, s)**3, 0, np.inf, limit=400)[0]
assert abs(edge_green(0.0) + lattice_integral / (2 * TC)) < 1e-3
u_bind = 1 / edge_green(MIX)
u_merge = 1 / green(0.0, bloch(*mesh(80, 0.5)))
assert u_merge < U_TRAP < u_bind < 0
count_before = inside(np.linalg.eigvalsh(changed(host, [(0, 0.9 * u_merge)])), 0, GAP)
count_after = inside(np.linalg.eigvalsh(changed(host, [(0, 1.1 * u_merge)])), 0, GAP)
assert count_before == 1 and count_after == 0
ghost16 = GAP - gap_root(0.5 * u_bind, bloch(*mesh(16, 0.0)))
ghost32 = GAP - gap_root(0.5 * u_bind, bloch(*mesh(32, 0.0)))
assert 6.5 < ghost16 / ghost32 < 9.5

# ---- random four-orbital chains with three gaps
rng = np.random.default_rng(7)
CHAINS, CELLS = 300, 30
size = 4 * CELLS
most_one, most_two, most_gaps = 0, 0, 0
for _ in range(CHAINS):
    onsite = rng.uniform(-3, 3, 4)
    bonds = rng.uniform(0.5, 1.5, 4)
    edge = []
    for sign in (1, -1):
        small = np.diag(onsite)
        for i in range(3):
            small[i, i + 1] = small[i + 1, i] = bonds[i]
        small[0, 3] = small[3, 0] = sign * bonds[3]
        edge.append(np.linalg.eigvalsh(small))
    bottoms, tops = np.minimum(*edge), np.maximum(*edge)
    ring = np.diag(np.tile(onsite, CELLS))
    for i in range(size):
        j = (i + 1) % size
        ring[i, j] = ring[j, i] = bonds[i % 4]
    first, second = rng.choice(size, 2, replace=False)
    u1, u2 = rng.uniform(-6, 6, 2)
    results = []
    for changes in ([], [(first, u1)], [(first, u1), (second, u2)]):
        values = np.linalg.eigvalsh(changed(ring, changes))
        results.append([inside(values, tops[g], bottoms[g + 1])
                        for g in range(3)])
    assert max(results[0]) == 0
    assert max(results[1]) <= 1
    assert max(results[2]) <= 2
    most_one = max(most_one, max(results[1]))
    most_two = max(most_two, max(results[2]))
    most_gaps = max(most_gaps, sum(results[1]))
assert most_one == 1 and most_two == 2 and most_gaps >= 2

# ---- a cut strong bond in a dimerised ring: a rank-two change
strong, weak = 2.0, 1.0
dimer = np.zeros((80, 80))
for i in range(80):
    j = (i + 1) % 80
    dimer[i, j] = dimer[j, i] = strong if i % 2 == 0 else weak
half_gap = strong - weak
assert inside(np.linalg.eigvalsh(dimer), -half_gap, half_gap) == 0
dimer[0, 1] = dimer[1, 0] = 0.0
count_cut = inside(np.linalg.eigvalsh(dimer), -half_gap, half_gap)
assert count_cut == 2

# ---- neglected effects: two traps, neighbour shifts, disorder
pair_levels = np.linalg.eigvalsh(
    changed(host, [(0, U_TRAP), (site(3, 0, 0), U_TRAP)]))
count_pair = inside(pair_levels, 0, GAP)
assert count_pair == 2


def pair_splitting(distance, qmesh):
    bands = bloch(*qmesh)
    wave = np.cos(distance * qmesh[0])
    return abs(gap_root(U_TRAP, bands, 1 + wave)
               - gap_root(U_TRAP, bands, 1 - wave))


split_cell = pair_levels[NCELL + 1] - pair_levels[NCELL]
assert abs(split_cell - pair_splitting(3, cell_mesh)) < 1e-8
wide_mesh = mesh(32, 0.5)
split3, split6 = pair_splitting(3, wide_mesh), pair_splitting(6, wide_mesh)
assert split6 < split3

NEIGHBOUR_SHIFT = -0.5
neighbours = [site(*v) for v in ((1, 0, 0), (-1, 0, 0), (0, 1, 0),
                               (0, -1, 0), (0, 0, 1), (0, 0, -1))]
relaxed = np.linalg.eigvalsh(changed(
    trap_matrix, [(n, NEIGHBOUR_SHIFT) for n in neighbours]))
count_relaxed = inside(relaxed, 0, GAP)
assert count_relaxed <= 7

DISORDER = 0.2
scatter = np.diag(rng.normal(0, DISORDER, 2 * NCELL))
glass = np.linalg.eigvalsh(host + scatter)
glass_trap = np.linalg.eigvalsh(trap_matrix + scatter)
glass_top, glass_bottom = glass[NCELL - 1], glass[NCELL]
count_glass = inside(glass_trap, glass_top, glass_bottom)
assert count_glass <= 1


# ---- masses, Coulomb energies and emission from the trap
def upper_band(q):
    c, v, h = bloch(*q)
    return (c + v) / 2 + np.sqrt(((c - v) / 2)**2 + h)


def mass_ratio(direction):
    n = np.array(direction) / np.linalg.norm(direction)
    dq = 1e-3
    curve = (upper_band(n * dq) + upper_band(-n * dq)
             - 2 * upper_band(0 * n)) / dq**2
    return const.hbar**2 / (const.m_e * curve * const.e * (LATTICE * 1e-9)**2)


mass_side, mass_diag = mass_ratio((1, -1, 0)), mass_ratio((1, 1, 1))
assert abs(mass_side / mass_diag - (1 + 12 * MIX**2 / (GAP * TC))) < 1e-3
mass_mean = (mass_side**2 * mass_diag)**(1 / 3)

EPS_FAST, EPS_STATIC = 4.0, 7.0
coulomb = const.e / (4 * np.pi * const.epsilon_0 * EPS_FAST * LATTICE * 1e-9)
rydberg = const.value("Rydberg constant times hc in eV")
hydrogenic = rydberg * mass_mean / EPS_STATIC**2
ATTEMPT = 1e13
TEMPERATURE = 358.0
thermal = const.k * TEMPERATURE / const.e
thermal_time = np.exp(depth / thermal) / ATTEMPT


def tunnel_exponent(field_mv_cm):
    """WKB exponent of a triangular barrier, with the lightest mass."""
    force = const.e * field_mv_cm * 1e8
    return (4 * np.sqrt(2 * mass_diag * const.m_e)
            * (depth * const.e)**1.5 / (3 * const.hbar * force))


force_test = const.e * 6e8
width = depth * const.e / force_test
action = quad(lambda x: np.sqrt(2 * mass_diag * const.m_e * depth * const.e
                                * (1 - x)), 0, 1)[0]
assert abs(2 * action * width / const.hbar / tunnel_exponent(6) - 1) < 1e-6

print(f"band gap: {GAP:.1f} eV; lattice constant: {LATTICE:.2f} nm")
print(f"hoppings TC, TV, MIX: {TC:.1f}, {TV:.1f}, {MIX:.1f} eV")
print(f"mean orbital energies, conduction and valence: {EC0:.1f}, {EV0:.1f} eV")
print(f"supercell: {NCELL} cells, {2 * NCELL} orbitals per spin")
print(f"orbital energy change U: {U_TRAP:.1f} eV")
print(f"sum of all level shifts: {shift_sum:.6f} eV")
print(f"gap levels for this U: {count_trap}; for opposite U: {count_raised}")
print(f"trap level, supercell: {level_cell:.5f} eV above valence top")
print(f"trap level, fine mesh: {level:.5f} eV above valence top")
print(f"trap depth below conduction edge: {depth:.3f} eV")
print(f"weight on changed orbital: {weight:.4f}")
print(f"slope dE/dU of the level: {level_slope:.4f}")
print(f"least norm of (H'-midgap) without orbital 0: {least_norm:.4f} eV")
print(f"distance of trap level from midgap: {full_norm:.4f} eV")
print(f"U at which level leaves conduction band: {u_bind:.3f} eV")
print(f"U at which level enters valence band: {u_merge:.3f} eV")
print(f"gap levels at 0.9 and 1.1 of that U: {count_before}, {count_after}")
print(f"false depth at half binding U, 16^3 cells: {ghost16 * 1e3:.4f} meV")
print(f"false depth at half binding U, 32^3 cells: {ghost32 * 1e3:.4f} meV")
print(f"random chains tested: {CHAINS}, each with 3 gaps")
print(f"most levels in one gap, one orbital changed: {most_one}")
print(f"most gaps filled at once by one change: {most_gaps}")
print(f"most levels in one gap, two orbitals changed: {most_two}")
print(f"dimer ring bonds: {strong:.1f}, {weak:.1f} eV; levels after cut: {count_cut}")
print(f"two traps {3 * LATTICE:.2f} nm apart: gap levels {count_pair}")
print(f"pair splitting at {3 * LATTICE:.2f} nm: {split3 * 1e3:.4f} meV")
print(f"pair splitting at {6 * LATTICE:.2f} nm: {split6 * 1e3:.3e} meV")
print(f"six neighbours shifted by: {NEIGHBOUR_SHIFT:.1f} eV")
print(f"lowest gap level then: {relaxed[NCELL]:.3f} eV; gap levels: {count_relaxed}")
print(f"site disorder, standard deviation: {DISORDER:.1f} eV")
print(f"disordered host gap edges: {glass_top:.3f}, {glass_bottom:.3f} eV")
print(f"trap level there: {glass_trap[NCELL]:.3f} eV; levels in gap: {count_glass}")
print(f"mass across and along [111]: {mass_side:.3f}, {mass_diag:.3f} electron masses")
print(f"rough permittivities, fast and static: {EPS_FAST:.0f}, {EPS_STATIC:.0f}")
print(f"Coulomb energy at one lattice constant: {coulomb:.2f} eV")
print(f"hydrogenic depth of a charged centre: {hydrogenic:.3f} eV")
print(f"rough attempt rate: {ATTEMPT:.0e} 1/s")
print(f"temperature: {TEMPERATURE:.0f} K; thermal energy: {thermal:.4f} eV")
print(f"thermal emission time: {thermal_time:.1e} s")
for field in (1, 6):
    exponent = tunnel_exponent(field)
    print(f"field {field} MV/cm: tunnel exponent {exponent:.1f}, "
          f"time {np.exp(exponent) / ATTEMPT:.1e} s")
print("no test failed")
```

The run ends like this:

```
Traceback (most recent call last):
  File "check.py", line 276, in <module>
    assert abs(2 * action * width / const.hbar / tunnel_exponent(6) - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Likely cause: The fault was in the program's check of the tunnelling exponent, not in the formula or in the physics. The integral was taken in SI units, where its value is about 1e-25, so the integrator's default absolute error limit of about 1e-8 was met at once and it stopped after one coarse pass, too inaccurate at the square-root end of the barrier for the 1e-6 test. The check now integrates the dimensionless exponent itself, which is of order ten, with a relative error limit only. The tested quantity, its 1e-6 tolerance and all other tests and cases are unchanged.

Diff:

```diff
@@ -270,9 +270,12 @@
 
 
-force_test = const.e * 6e8
-width = depth * const.e / force_test
-action = quad(lambda x: np.sqrt(2 * mass_diag * const.m_e * depth * const.e
-                                * (1 - x)), 0, 1)[0]
-assert abs(2 * action * width / const.hbar / tunnel_exponent(6) - 1) < 1e-6
+# twice the decay constant, integrated over the barrier; x is the position
+# divided by the barrier width, so that the integral is a plain number
+barrier_width = depth * const.e / (const.e * 6e8)
+wkb_integral = quad(
+    lambda x: 2 * barrier_width / const.hbar
+    * np.sqrt(2 * mass_diag * const.m_e * depth * const.e * (1 - x)),
+    0, 1, epsabs=0, epsrel=1e-9, limit=200)[0]
+assert abs(wkb_integral / tunnel_exponent(6) - 1) < 1e-6
 
 print(f"band gap: {GAP:.1f} eV; lattice constant: {LATTICE:.2f} nm")
```

Output now:

```
band gap: 5.0 eV; lattice constant: 0.35 nm
hoppings TC, TV, MIX: 0.5, 0.2, 0.3 eV
mean orbital energies, conduction and valence: 8.0, -1.2 eV
supercell: 512 cells, 1024 orbitals per spin
orbital energy change U: -4.0 eV
sum of all level shifts: -4.000000 eV
gap levels for this U: 1; for opposite U: 0
trap level, supercell: 3.71012 eV above valence top
trap level, fine mesh: 3.71016 eV above valence top
trap depth below conduction edge: 1.290 eV
weight on changed orbital: 0.8665
slope dE/dU of the level: 0.8665
least norm of (H'-midgap) without orbital 0: 2.5000 eV
distance of trap level from midgap: 1.2101 eV
U at which level leaves conduction band: -2.099 eV
U at which level enters valence band: -8.392 eV
gap levels at 0.9 and 1.1 of that U: 1, 0
false depth at half binding U, 16^3 cells: 0.4865 meV
false depth at half binding U, 32^3 cells: 0.0624 meV
random chains tested: 300, each with 3 gaps
most levels in one gap, one orbital changed: 1
most gaps filled at once by one change: 3
most levels in one gap, two orbitals changed: 2
dimer ring bonds: 2.0, 1.0 eV; levels after cut: 2
two traps 1.05 nm apart: gap levels 2
pair splitting at 1.05 nm: 30.3860 meV
pair splitting at 2.10 nm: 2.495e-01 meV
six neighbours shifted by: -0.5 eV
lowest gap level then: 3.659 eV; gap levels: 1
site disorder, standard deviation: 0.2 eV
disordered host gap edges: 0.038, 4.977 eV
trap level there: 3.725 eV; levels in gap: 1
mass across and along [111]: 0.622, 0.434 electron masses
rough permittivities, fast and static: 4, 7
Coulomb energy at one lattice constant: 1.03 eV
hydrogenic depth of a charged centre: 0.153 eV
rough attempt rate: 1e+13 1/s
temperature: 358 K; thermal energy: 0.0309 eV
thermal emission time: 1.4e+05 s
field 1 MV/cm: tunnel exponent 66.0, time 4.4e+15 s
field 6 MV/cm: tunnel exponent 11.0, time 5.9e-09 s
no test failed
```
